# The planar Wulff rule for island edges, derived in two ways: test program

```python
"""
Planar Wulff rule. An island with edge energy per length beta(n) > 0 (n is the
outward edge normal) has, at fixed area A, least energy for the shape lam*K,
K = {r : r.n <= beta(n) for all n}, lam = sqrt(A/|K|) = 2A/E.
Facets that appear lie at h_i = lam*beta_i from one common point, and every
island obeys E >= 2 sqrt(A |K|).
Symbols: h facet distance, L facet length, c common point, a lattice constant.
Example: one-bilayer GaN(0001) island with alternating A and B edges; all its
material parameters are rough model inputs. Units: nm, eV, K, s.
"""
import numpy as np
from scipy.constants import physical_constants, e as charge
from scipy.optimize import minimize, brentq
from scipy.special import gammaln, logsumexp

rng = np.random.default_rng(4)


def unit_normals(degrees):
    t = np.radians(degrees)
    return np.column_stack([np.cos(t), np.sin(t)])


def clip_island(normals, distances, box=200.0):
    """Vertices of the intersection of half planes r.n <= h, by clipping."""
    poly = [np.array(p) for p in
            [(-box, -box), (box, -box), (box, box), (-box, box)]]
    for n, h in zip(normals, distances):
        side = [p @ n - h for p in poly]
        new = []
        for i, p in enumerate(poly):
            j = (i + 1) % len(poly)
            if side[i] <= 0:
                new.append(p)
            if side[i] * side[j] < 0:
                new.append(p + (poly[j] - p) * side[i] / (side[i] - side[j]))
        poly = new
    return np.array(poly)


def area_of(v):
    w = np.roll(v, -1, axis=0)
    return 0.5 * np.sum(v[:, 0] * w[:, 1] - w[:, 0] * v[:, 1])


def facet_lengths(v, normals):
    """Measured length of boundary belonging to each listed normal."""
    d = np.roll(v, -1, axis=0) - v
    size = np.hypot(d[:, 0], d[:, 1])
    out = np.zeros(len(normals))
    for (dx, dy), s in zip(d, size):
        if s > 1e-9:
            out[np.argmax(normals @ np.array([dy, -dx]))] += s
    return out


# ---- 1. Polygon geometry on an island without symmetry
angles = np.array([0., 50., 115., 170., 240., 300.])
normals = unit_normals(angles)
tension = np.array([1.0, 1.1, 0.95, 1.2, 1.05, 0.9])
gap = np.radians((np.roll(angles, -1) - angles) % 360)
nf = len(angles)
M = np.zeros((nf, nf))
for i in range(nf):
    j = (i + 1) % nf
    M[i, j] += 1 / np.sin(gap[i])
    M[j, i] += 1 / np.sin(gap[i])
    M[i, i] -= 1 / np.tan(gap[i])
    M[j, j] -= 1 / np.tan(gap[i])
h_test = 1 + 0.05 * rng.standard_normal(nf)
verts = clip_island(normals, h_test)
measured = facet_lengths(verts, normals)
assert measured.min() > 0
assert np.allclose(measured, M @ h_test, atol=1e-9)
for i in range(nf):
    step = np.zeros(nf)
    step[i] = 1e-4
    slope = (area_of(clip_island(normals, h_test + step))
             - area_of(clip_island(normals, h_test - step))) / 2e-4
    assert abs(slope - measured[i]) < 1e-6
singular = np.linalg.svd(M, compute_uv=False)
null_dimension = int(np.sum(singular < 1e-10))
assert null_dimension == 2 and np.allclose(M @ normals, 0, atol=1e-10)
shift = np.array([0.2, -0.1])
assert abs((normals @ shift) @ measured) < 1e-9


# ---- 2. Direct minimisation with fixed normals, energy from measured lengths
def scaled_energy(h):
    v = clip_island(normals, h)
    return tension @ facet_lengths(v, normals) / np.sqrt(area_of(v))


best = minimize(scaled_energy, h_test, method="BFGS").x
v_best = clip_island(normals, best)
lam_best = 2 * area_of(v_best) / (tension @ facet_lengths(v_best, normals))
centre = np.linalg.lstsq(normals, best - lam_best * tension, rcond=None)[0]
ratio_raw = best / tension / lam_best
ratio_centred = (best - normals @ centre) / tension / lam_best
assert facet_lengths(v_best, normals).min() > 0.05
assert np.max(abs(ratio_centred - 1)) < 1e-3   # finite-difference gradients


# ---- 3. Free polygon (normals not prescribed) with a smooth tension
def beta_s(t):
    return 1 + 0.08 * np.cos(2 * t) + 0.03 * np.cos(3 * t + 0.4)


def dbeta_s(t):
    return -0.16 * np.sin(2 * t) - 0.09 * np.sin(3 * t + 0.4)


NV = 24


def free_polygon(z):
    X = z.reshape(NV, 2)
    d = np.roll(X, -1, axis=0) - X
    s = np.hypot(d[:, 0], d[:, 1])
    t = np.arctan2(d[:, 1], d[:, 0]) - np.pi / 2
    E = np.sum(s * beta_s(t))
    A = area_of(X)
    perp = np.column_stack([-d[:, 1], d[:, 0]])
    g = (beta_s(t)[:, None] * d + dbeta_s(t)[:, None] * perp) / s[:, None]
    gE = np.roll(g, 1, axis=0) - g
    nxt, prv = np.roll(X, -1, axis=0), np.roll(X, 1, axis=0)
    gA = 0.5 * np.column_stack([nxt[:, 1] - prv[:, 1], prv[:, 0] - nxt[:, 0]])
    return np.log(E) - 0.5 * np.log(A), (gE / E - 0.5 * gA / A).ravel()


phi = 2 * np.pi * np.arange(NV) / NV
start = np.column_stack([np.cos(phi), np.sin(phi)])
start = start + 0.01 * rng.standard_normal(start.shape)
fit = minimize(free_polygon, start.ravel(), jac=True, method="BFGS",
               options={"gtol": 1e-8, "maxiter": 3000})
X = fit.x.reshape(NV, 2)
d = np.roll(X, -1, axis=0) - X
s = np.hypot(d[:, 0], d[:, 1])
n_free = np.column_stack([d[:, 1], -d[:, 0]]) / s[:, None]
b_free = beta_s(np.arctan2(n_free[:, 1], n_free[:, 0]))
lam_free = 2 * area_of(X) / np.sum(s * b_free)
excess = np.sum(X * n_free, axis=1) - lam_free * b_free
c_free = np.linalg.lstsq(n_free, excess, rcond=None)[0]
free_error = np.max(abs(excess - n_free @ c_free)) / lam_free
assert free_error < 1e-4
tt = 2 * np.pi * np.arange(2000) / 2000
K_smooth = np.pi * np.mean(beta_s(tt)**2 - dbeta_s(tt)**2)
free_ratio = np.exp(fit.fun) / (2 * np.sqrt(K_smooth))
assert 1 < free_ratio < 1.01                  # a 24-gon lies just above

# ---- 4. GaN example: equilibrium island
a, height = 0.319, 0.259
bA, bB, area, T = 1.5, 1.8, 300.0, 1000.0
kT = physical_constants["Boltzmann constant in eV/K"][0] * T
hexn = unit_normals(np.array([30., 90., 150., 210., 270., 330.]))
isA = np.array([False, True, False, True, False, True])
b6 = np.where(isA, bA, bB)
K = clip_island(hexn, b6)
K_area = area_of(K)
lam = np.sqrt(area / K_area)
hA, hB = lam * bA, lam * bB
island = clip_island(hexn, lam * b6)
L6 = facet_lengths(island, hexn)
LA, LB = L6[1], L6[0]
E_min = b6 @ L6
kinkA, kinkB = a * (bB - bA / 2), a * (bA - bB / 2)
assert abs(area_of(island) - area) < 1e-8
assert abs(E_min - 2 * np.sqrt(area * K_area)) < 1e-8
assert abs(LA - 4 * lam * kinkA / (np.sqrt(3) * a)) < 1e-8
assert abs(LB - 4 * lam * kinkB / (np.sqrt(3) * a)) < 1e-8


def closed_energy(v):
    """Energy of any closed outline; mixed orientations are kinked A/B edges."""
    dd = np.roll(v, -1, axis=0) - v
    return np.sum(np.max(np.column_stack([dd[:, 1], -dd[:, 0]]) @ K.T, axis=1))


# kink energy from explicit edge paths: flat A, one B segment up, flat A
seg = a * np.array([[-1., 0.], [-0.5, np.sqrt(3) / 2], [-1., 0.]])
seg_E = np.max(np.column_stack([seg[:, 1], -seg[:, 0]]) @ K.T, axis=1).sum()
assert abs(seg_E - bA * abs(seg[:, 0].sum()) - kinkA) < 1e-10


def two_distance_energy(ratio, tensions):
    v = clip_island(hexn, np.where(isA, 1.0, ratio))
    return tensions @ facet_lengths(v, hexn) * np.sqrt(area / area_of(v))


scan = np.linspace(0.6, 2.6, 2001)
scan_E = np.array([two_distance_energy(r, b6) for r in scan])
ratio_scan = scan[np.argmin(scan_E)]
assert abs(ratio_scan - bB / bA) < 0.0021
E_hexagon = two_distance_energy(1.0, b6)
E_triangle = two_distance_energy(2.5, b6)
radius = np.sqrt(area / np.pi)
E_circle = closed_energy(radius * np.column_stack([np.cos(tt), np.sin(tt)]))
dA = 0.01
E_up = closed_energy(island * np.sqrt(1 + dA / area))
assert abs((E_up - E_min) / dA - 1 / lam) < 1e-4

# missing facet: tension of B raised to 2.2 times that of A
b_missing = np.where(isA, bA, 2.2 * bA)
missing_E = np.array([two_distance_energy(r, b_missing) for r in scan])
ratio_missing = scan[np.argmin(missing_E)]
assert ratio_missing > 1.998
triangle = clip_island(hexn, b_missing)
assert facet_lengths(triangle, hexn)[0] < 1e-8
support_B = np.max(triangle @ hexn[0]) / bA
assert support_B < 2.2

# ---- 5. Global bound: random outlines, and the area-matching map
lowest = np.inf
for _ in range(400):
    r = np.exp(sum(rng.normal(0, 0.25 / k) * np.cos(k * tt[::10]
               + rng.uniform(0, 6.28)) for k in range(1, 7)))
    v = np.column_stack([r * np.cos(tt[::10]), r * np.sin(tt[::10])])
    lowest = min(lowest, closed_energy(v) / (2 * np.sqrt(area_of(v) * K_area)))
assert lowest > 1

p, q = 14.0, area / np.pi / 14.0              # ellipse of the same area


def chord(x):
    up = np.min([(b - n[0] * x) / n[1] for n, b in zip(hexn, b6)
                 if n[1] > 0], axis=0)
    low = np.max([(b - n[0] * x) / n[1] for n, b in zip(hexn, b6)
                  if n[1] < 0], axis=0)
    return up, low


xk = np.linspace(K[:, 0].min(), K[:, 0].max(), 200001)
up, low = chord(xk)
wk = np.maximum(up - low, 0)
cum = np.concatenate([[0], np.cumsum((wk[1:] + wk[:-1]) / 2)])
cum /= cum[-1]


def T1_of(angle):
    """Image of x = -p cos(angle): equal area fraction to the left."""
    return np.interp((angle - np.sin(angle) * np.cos(angle)) / np.pi, cum, xk)


ang = np.linspace(0, np.pi, 8001)
T1 = T1_of(ang)
up, low = chord(T1)
wT = np.maximum(up - low, 0)
wC = 2 * q * np.sin(ang)
x_ell = -p * np.cos(ang)
inside = slice(800, -800)
dT1 = np.gradient(T1, ang)[inside] / (p * np.sin(ang[inside]))
det = dT1 * wT[inside] / wC[inside]
assert np.max(abs(det / (K_area / area) - 1)) < 5e-3  # kinks in chord width
volume = (np.sum(np.diff(T1) * (wC[1:] + wC[:-1]) / 2)
          + np.sum(np.diff(x_ell) * (wT[1:] + wT[:-1]) / 2))
tb = 2 * np.pi * (np.arange(20000) + 0.5) / 20000
Tb = T1_of(np.arccos(-np.cos(tb)))
up, low = chord(Tb)
flux = np.sum(Tb * q * np.cos(tb) + np.where(np.sin(tb) > 0, up, low)
              * p * np.sin(tb)) * 2 * np.pi / 20000
E_ellipse = closed_energy(np.column_stack([p * np.cos(tb), q * np.sin(tb)]))
assert abs(flux / volume - 1) < 1e-3
assert E_min < volume and flux < E_ellipse

# ---- 6. Thermal edge: directed path of flat segments and single kink segments


def thermal_edge(b_flat, b_side):
    wf, ws = np.exp(-b_flat * a / kT), np.exp(-b_side * a / kT)
    y = (-ws + np.sqrt(ws**2 + wf)) / wf
    flat, kinked = wf * y**2, 2 * ws * y
    density = kinked / ((2 * flat + kinked) * a / 2)
    return 2 * kT * np.log(y) / a, kT / (density * 0.75 * a**2)


def log_count(m_len, half_rise, b_flat, b_side):
    """Log of the explicit path sum at fixed end heights, length m_len*a."""
    m = np.arange(half_rise, m_len + 1)
    k = m_len - m
    return logsumexp(gammaln(k + 2 * m + 1) - gammaln(k + 1)
                     - gammaln(m + half_rise + 1) - gammaln(m - half_rise + 1)
                     - (k * b_flat + 2 * m * b_side) * a / kT)


thermal = {}
for name, bf, bs in (("A", bA, bB), ("B", bB, bA)):
    free, stiff = thermal_edge(bf, bs)
    m = 4000
    z1, z2 = log_count(m, 0, bf, bs), log_count(2 * m, 0, bf, bs)
    free_sum = -kT * (z2 - z1 + 0.5 * np.log(2)) / (m * a)
    assert abs(free_sum / free - 1) < 1e-5
    rise = 20 * np.sqrt(3) / 2 * a
    stiff_sum = 2 * kT * m * a * (z1 - log_count(m, 10, bf, bs)) / rise**2
    assert abs(stiff_sum / stiff - 1) < 0.01
    thermal[name] = (free, stiff)

# ---- 7. Other neglected effects
row = np.sqrt(3) / 2 * a


def moved_energy(shift_A):
    def mismatch(x):
        return area_of(clip_island(hexn, np.where(isA, hA + shift_A, x))) - area
    x = brentq(mismatch, 0.8 * hB, 1.2 * hB, xtol=1e-12)
    v = clip_island(hexn, np.where(isA, hA + shift_A, x))
    return b6 @ facet_lengths(v, hexn)


row_cost = (moved_energy(row) + moved_energy(-row)) / 2 - E_min
assert row_cost > 0
rms_A = row * np.sqrt(kT / (2 * row_cost))
corner = 0.1
stress, modulus = 1.0, 3.0e11
gap_AB = hA + hB
elastic = (stress * height / gap_AB)**2 / modulus / charge * 1e-9
cell = np.sqrt(3) / 2 * a**2
mu_excess = cell / lam

# decay rate of a threefold ripple on a unit circle, v_normal = d2(kappa)/ds2
ng, eps = 256, 1e-4
th = 2 * np.pi * np.arange(ng) / ng
wave = np.fft.fftfreq(ng, 1 / ng)


def deriv(f):
    return np.real(np.fft.ifft(1j * wave * np.fft.fft(f)))


r = 1 + eps * np.cos(3 * th)
r1 = deriv(r)
r2 = deriv(r1)
speed = np.sqrt(r**2 + r1**2)
kappa = (r**2 + 2 * r1**2 - r * r2) / speed**3
vn = deriv(deriv(kappa) / speed) / speed
ripple_rate = -2 * np.mean(vn * np.cos(3 * th)) / eps
mode_factor = 3**2 * (3**2 - 1)
assert abs(ripple_rate / mode_factor - 1) < 1e-3
attempt = 1e13
mean_tension = E_min / L6.sum()


def relax_time(barrier):
    mobility = (cell**2 * a * attempt * np.exp(-barrier / kT)
                * mean_tension / kT)
    return radius**4 / (mobility * mode_factor)


# ---- Output
def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("irregular island, tensions:", tension)
print("  h/(lam*beta), arbitrary origin:", np.round(ratio_raw, 4))
print("  h/(lam*beta), common point:", np.round(ratio_centred, 4))
print("  dimension of null space of M:", null_dimension)
show("free 24-gon, largest relative error of rule", free_error, "", 2)
show("free 24-gon, energy / lower bound", free_ratio, "", 5)
show("400 random outlines, lowest energy / bound", lowest, "", 5)
print("GaN inputs (rough): a, bilayer height =", a, height, "nm")
print("  beta_A, beta_B =", bA, bB, "eV/nm; area =", area, "nm^2; T =", T, "K")
show("area |K|", K_area, "eV^2/nm^2")
show("scale lam", lam, "nm^2/eV")
show("distance h_A", hA, "nm")
show("distance h_B", hB, "nm")
show("facet length L_A", LA, "nm")
show("facet length L_B", LB, "nm")
show("GaN pairs in island", area / cell, "", 4)
show("minimum edge energy", E_min, "eV", 5)
show("h_B/h_A at scanned energy minimum", ratio_scan)
show("energy of regular hexagon", E_hexagon, "eV", 5)
show("energy of triangle with A edges", E_triangle, "eV", 5)
show("energy of circle", E_circle, "eV", 5)
show("ellipse semi-axis p", p, "nm")
show("ellipse semi-axis q", q, "nm")
show("ellipse: integral of div T", volume, "eV", 5)
show("ellipse: boundary flux of T", flux, "eV", 5)
show("ellipse: edge energy", E_ellipse, "eV", 5)
show("kink energy in A edge", kinkA, "eV")
show("kink energy in B edge", kinkB, "eV")
show("missing facet, beta_B/beta_A", b_missing[0] / bA)
show("missing facet, actual tangent distance h_B/h_A", support_B)
show("chemical potential excess per GaN pair", 1e3 * mu_excess, "meV")
show("thermal energy kT", 1e3 * kT, "meV")
for name, length in (("A", LA), ("B", LB)):
    show(f"thermal tension {name}", thermal[name][0], "eV/nm")
    show(f"thermal stiffness {name}", thermal[name][1], "eV/nm")
    show(f"mid-edge radius {name} (T=0 lam)", lam * thermal[name][1], "nm", 3)
show("thermal tension ratio B/A", thermal["B"][0] / thermal["A"][0])
show("atomic row spacing", row, "nm", 3)
show("cost of moving all A facets one row", 1e3 * row_cost, "meV", 3)
show("rms fluctuation of h_A in this mode", rms_A, "nm", 2)
show("corner energy input (rough)", corner, "eV")
show("six corners / edge energy", 600 * corner / E_min, "%", 2)
print("elastic inputs (rough):", stress, "N/m;", modulus / 1e9, "GPa")
show("elastic edge interaction estimate", elastic, "eV/nm", 1)
show("edge attempt rate input (rough)", attempt, "1/s")
for barrier in (2.0, 2.5):
    show(f"threefold relaxation time, barrier {barrier} eV",
         relax_time(barrier), "s", 2)
print("checks complete")
```

It prints:

```
irregular island, tensions: [1.   1.1  0.95 1.2  1.05 0.9 ]
  h/(lam*beta), arbitrary origin: [1.0416 1.0352 0.9965 0.9682 0.9673 1.008 ]
  h/(lam*beta), common point: [1. 1. 1. 1. 1. 1.]
  dimension of null space of M: 2
free 24-gon, largest relative error of rule: 5.4e-09
free 24-gon, energy / lower bound: 1.0029
400 random outlines, lowest energy / bound: 1.0539
GaN inputs (rough): a, bilayer height = 0.319 0.259 nm
  beta_A, beta_B = 1.5 1.8 eV/nm; area = 300.0 nm^2; T = 1000.0 K
area |K|: 9.197 eV^2/nm^2
scale lam: 5.711 nm^2/eV
distance h_A: 8.567 nm
distance h_B: 10.28 nm
facet length L_A: 13.85 nm
facet length L_B: 7.914 nm
GaN pairs in island: 3404
minimum edge energy: 105.06 eV
h_B/h_A at scanned energy minimum: 1.2
energy of regular hexagon: 106.38 eV
energy of triangle with A edges: 118.45 eV
energy of circle: 111.71 eV
ellipse semi-axis p: 14 nm
ellipse semi-axis q: 6.821 nm
ellipse: integral of div T: 111.24 eV
ellipse: boundary flux of T: 111.24 eV
ellipse: edge energy: 121.98 eV
kink energy in A edge: 0.335 eV
kink energy in B edge: 0.1914 eV
missing facet, beta_B/beta_A: 2.2
missing facet, actual tangent distance h_B/h_A: 2
chemical potential excess per GaN pair: 15.43 meV
thermal energy kT: 86.17 meV
thermal tension A: 1.489 eV/nm
thermal stiffness A: 8.783 eV/nm
mid-edge radius A (T=0 lam): 50.2 nm
thermal tension B: 1.742 eV/nm
thermal stiffness B: 1.67 eV/nm
mid-edge radius B (T=0 lam): 9.54 nm
thermal tension ratio B/A: 1.17
atomic row spacing: 0.276 nm
cost of moving all A facets one row: 263 meV
rms fluctuation of h_A in this mode: 0.11 nm
corner energy input (rough): 0.1 eV
six corners / edge energy: 0.57 %
elastic inputs (rough): 1.0 N/m; 300.0 GPa
elastic edge interaction estimate: 4e-06 eV/nm
edge attempt rate input (rough): 1e+13 1/s
threefold relaxation time, barrier 2.0 eV: 3.3 s
threefold relaxation time, barrier 2.5 eV: 1.1e+03 s
checks complete
```
